# Tensile stress in silicon from a Raman line shift

**The situation.** A crystalline silicon film has a (001) surface. The axes $x$ and $y$ lie in the surface along the cubic crystal axes, and $z$ is the surface normal. The film carries equal biaxial stress,

$$
\sigma_{xx}=\sigma_{yy}=\sigma,\qquad \sigma_{xy}=0,
$$

and no force acts on its free surface, so $\sigma_{zz}=\sigma_{xz}=\sigma_{yz}=0$. Tension is counted positive and compression negative.

The Raman line of the film is measured in backscattering along $z$. Its shift is defined as film minus stress-free reference,

$$
\Delta\omega=\omega_{\text{film}}-\omega_0 ,
$$

with both positions in $\text{cm}^{-1}$. The calibration for this geometry is

$$
\sigma=b\,\Delta\omega,\qquad b=-217\ \text{MPa per cm}^{-1},
$$

where $\sigma$ is the stress along each in-plane axis, not the sum of the two. Film and reference are at the same temperature, and stress is taken to be the sole cause of the shift until part (h).

## Part (a): the conversion

**Question.** The reference line lies at $520.0\ \text{cm}^{-1}$ and the film line at $519.0\ \text{cm}^{-1}$. Find the stress and state whether it is tensile or compressive.

**Answer.** The signed shift comes first:

$$
\Delta\omega=519.0-520.0=-1.0\ \text{cm}^{-1}.
$$

The minus sign records that the line has moved down. Inserting it in the calibration gives

$$
\sigma=(-217\ \text{MPa per cm}^{-1})(-1.0\ \text{cm}^{-1})=+217\ \text{MPa}.
$$

The wavenumber units cancel, and the product of two negative numbers is positive. The film is therefore under a tensile stress of 217 MPa, or 0.217 GPa, along $x$ and the same along $y$.

## Part (b): opposite shift and reading error

**Question.** What would an upward shift of the same size mean? If the shift is uncertain by $0.1\ \text{cm}^{-1}$, how uncertain is the stress, taking $b$ as given?

**Answer.** For $\Delta\omega=+1.0\ \text{cm}^{-1}$ the calibration gives $\sigma=-217$ MPa, a compression. With no shift it gives zero stress, as it must when the reference is stress-free.

Because the relation is linear, a change $u$ in the shift changes the stress by $bu$. The size of the uncertainty is

$$
|b|\,u=217\times0.1\ \text{MPa}=21.7\ \text{MPa}.
$$

The result of part (a) is then $217\pm22$ MPa. The uncertainty is 10 percent of the stress, although $0.1\ \text{cm}^{-1}$ is a very small fraction of the line position. What matters is its ratio to the shift, and the shift is a small difference between two large numbers. The $0.1\ \text{cm}^{-1}$ must therefore cover the errors of both line positions.

## Part (c): the strain behind the stress

**Question.** Use linear elasticity with the rounded model stiffnesses $C_{11}=166$ GPa, $C_{12}=64$ GPa and $C_{44}=80$ GPa. Find the in-plane and normal strains for the stress of part (a).

**Answer.** Strains are positive for extension. In a cubic crystal referred to its own axes, Hooke's law reads

$$
\sigma_{xx}=C_{11}e_{xx}+C_{12}(e_{yy}+e_{zz}),
$$

with the other two normal stresses obtained by permuting the axes, and $\sigma_{ij}=2C_{44}e_{ij}$ for $i\ne j$. All shear stresses vanish here, so all shear strains vanish. Subtracting the equation for $\sigma_{yy}$ from that for $\sigma_{xx}$ gives

$$
0=(C_{11}-C_{12})(e_{xx}-e_{yy}).
$$

Since $C_{11}\ne C_{12}$, the two in-plane strains are equal. Call their common value $e$. The free surface then requires

$$
0=\sigma_{zz}=C_{11}e_{zz}+2C_{12}e
\quad\Longrightarrow\quad
e_{zz}=-\frac{2C_{12}}{C_{11}}\,e .
$$

A film stretched in its plane becomes thinner. Putting this into the in-plane stress gives

$$
\sigma=(C_{11}+C_{12})e+C_{12}e_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e\equiv Me .
$$

The biaxial modulus is

$$
M=166+64-\frac{2\times64^2}{166}=180.65\ \text{GPa}.
$$

Hence

$$
e=\frac{0.217}{180.65}=0.00120=0.120\%,
$$

$$
e_{zz}=-\frac{2\times64}{166}\times0.120\%=-0.093\%.
$$

A shift of one wavenumber thus corresponds to an in-plane extension of roughly one part in eight hundred.

## Part (d): which vibration is seen

**Question.** In the unstrained crystal, three optical vibrations, polarized along $x$, $y$ and $z$, share the frequency $\omega_0$. To first order in strain, the squared frequencies become $\omega^2=\omega_0^2(1+K)$, where $K$ is an eigenvalue of a symmetric matrix with

$$
K_{zz}=p\,e_{zz}+q(e_{xx}+e_{yy}),\qquad K_{xy}=2r\,e_{xy},
$$

and the remaining entries follow by permuting the axes. The numbers $p,q,r$ are dimensionless. Justify this form by symmetry, find the eigenvalues for the present film, and decide which vibration appears in backscattering.

**Answer.** Consider a half-turn about a cubic axis, which is a symmetry of silicon about an atomic site. A half-turn about $x$ reverses $y$ and $z$. It leaves $K_{zz}$ unchanged but reverses $e_{xy}$ and $e_{xz}$, so these cannot enter $K_{zz}$ linearly. A half-turn about $y$ likewise excludes $e_{yz}$. Only normal strains remain. The diagonal mirror that exchanges $x$ and $y$ forces $e_{xx}$ and $e_{yy}$ to enter $K_{zz}$ with the same coefficient $q$.

The entry $K_{xy}$ changes sign under half-turns about $x$ and about $y$, but not about $z$. Among the strain components, $e_{xy}$ alone behaves in this way, which gives $K_{xy}=2re_{xy}$. Threefold rotations about a cube diagonal permute the axes and supply the other entries with the same coefficients.

For equal biaxial stress there is no shear strain, so the matrix is diagonal:

$$
K_{zz}=p\,e_{zz}+2q\,e,\qquad
K_{xx}=K_{yy}=(p+q)e+q\,e_{zz}.
$$

The threefold level splits into a single vibration along $z$ and a pair in the plane. Their separation follows by subtraction:

$$
K_{zz}-K_{xx}=p(e_{zz}-e)+q(e-e_{zz})=(p-q)(e_{zz}-e).
$$

It is therefore necessary to know which one is measured. The scattered intensity is proportional to $|\mathbf e_s\cdot R\,\mathbf e_i|^2$, where $\mathbf e_i$ and $\mathbf e_s$ are the polarizations of the incoming and scattered light. In cubic axes the Raman tensor $R$ of a vibration along $z$ has equal entries $d$ at $xy$ and $yx$ and zeros elsewhere. The tensor for $x$ has entries at $yz$ and $zy$, and that for $y$ at $xz$ and $zx$.

Light travelling along $z$ is polarized in the $xy$ plane. The tensors for $x$ and $y$ each need one polarization component along $z$, so they give zero. For the $z$ vibration,

$$
\mathbf e_s\cdot R_z\,\mathbf e_i=d\,(e_{s,x}e_{i,y}+e_{s,y}e_{i,x}),
$$

which is nonzero for suitable polarizations, for example both along the in-plane diagonal. The measured line is the $z$ vibration. Rays tilted away from the normal can have a polarization component along $z$ and can admit the other pair, so the conclusion belongs to backscattering along the normal.

## Part (e): the sign and size of the calibration

**Question.** Take the rounded model values $p=-1.8$ and $q=-2.3$, with $\omega_0=520\ \text{cm}^{-1}$. Derive the shift per unit stress to leading order, explain its sign, and compare the resulting calibration with the given one.

**Answer.** For small $K$, the square root gives

$$
\Delta\omega=\omega_0\left(\sqrt{1+K_{zz}}-1\right)\simeq\frac{\omega_0K_{zz}}{2}.
$$

Substituting the normal strain from part (c),

$$
K_{zz}=-\frac{2pC_{12}}{C_{11}}e+2qe
=2e\left(q-p\frac{C_{12}}{C_{11}}\right).
$$

The factor 2 cancels the one-half from the square root. With $e=\sigma/M$,

$$
\Delta\omega=s\,\sigma,\qquad
s=\frac{\omega_0}{M}\left(q-p\frac{C_{12}}{C_{11}}\right).
$$

The bracket is

$$
-2.3+1.8\times\frac{64}{166}=-1.606,
$$

and therefore

$$
s=\frac{520\times(-1.606)}{180.65}=-4.62\ \text{cm}^{-1}\text{ per GPa}.
$$

The two terms in the bracket have different origins. The in-plane extension lowers the frequency through $q$. The accompanying contraction along $z$ raises it through $p$, because both $p$ and $e_{zz}$ are negative under tension. The first effect is larger for these parameters, so tension lowers the line. The sign is thus a property of the parameters: it requires $q<pC_{12}/C_{11}$.

The calibration is the inverse of the slope:

$$
b_{\text{model}}=\frac1s=-0.2163\ \text{GPa per cm}^{-1}
=-216.3\ \text{MPa per cm}^{-1}.
$$

This is close to the given $-217$ MPa per $\text{cm}^{-1}$. The model parameters are rounded values of the size appropriate to silicon, so the agreement shows consistency of sign, units and magnitude. It is not an independent determination of $b$.

## Part (f): when the two stresses differ

**Question.** Keep the free surface but allow any $\sigma_{xx}$, $\sigma_{yy}$ and $\sigma_{xy}$. What does the line position measure? What stress would be inferred in part (a) if the film were loaded along $x$ alone?

**Answer.** The surface condition now gives

$$
e_{zz}=-\frac{C_{12}}{C_{11}}(e_{xx}+e_{yy}).
$$

Adding the two in-plane equations of Hooke's law gives

$$
\sigma_{xx}+\sigma_{yy}
=(C_{11}+C_{12})(e_{xx}+e_{yy})+2C_{12}e_{zz}
=M(e_{xx}+e_{yy}).
$$

The same modulus $M$ appears. The matrix entry for the visible vibration becomes

$$
K_{zz}=\left(q-p\frac{C_{12}}{C_{11}}\right)(e_{xx}+e_{yy})
=\left(q-p\frac{C_{12}}{C_{11}}\right)\frac{\sigma_{xx}+\sigma_{yy}}{M}.
$$

An in-plane shear stress produces $e_{xy}$, which mixes the $x$ and $y$ vibrations. It does not couple either of them to $z$, because $e_{xz}=e_{yz}=0$. The $z$ vibration therefore keeps the eigenvalue $K_{zz}$. To leading order,

$$
\Delta\omega=\frac{\omega_0K_{zz}}{2}=\frac{s}{2}(\sigma_{xx}+\sigma_{yy}),
$$

or, with $b=1/s$,

$$
\sigma_{xx}+\sigma_{yy}=2b\,\Delta\omega .
$$

For equal stresses the left side is $2\sigma$, and the original rule $\sigma=b\Delta\omega$ returns. For stress along $x$ alone,

$$
\sigma_{xx}=2b\,\Delta\omega
=2\times(-217)\times(-1.0)\ \text{MPa}=434\ \text{MPa}.
$$

The same line position thus means 217 MPa on each of two axes or 434 MPa on one. In both cases the sum is 434 MPa. If $\sigma_{yy}=-\sigma_{xx}$, the sum vanishes and this line does not shift, although the film is stressed. The statement that the stress is equal and biaxial is a necessary part of the data, since one line position cannot supply it.

## Part (g): the error of the linear rule

**Question.** Within the model, keep the square root in the frequency instead of expanding it. By how much does the stress inferred from $\Delta\omega=-1.0\ \text{cm}^{-1}$ change?

**Answer.** Let $\delta=\Delta\omega/\omega_0$. Then $\omega=\omega_0(1+\delta)$, and

$$
1+K_{zz}=(1+\delta)^2
\quad\Longrightarrow\quad
K_{zz}=2\delta+\delta^2 .
$$

In this model $K_{zz}$ is proportional to stress. Part (e) fixes the constant: $K_{zz}=2s\sigma/\omega_0$. Solving for the stress,

$$
\sigma=\frac{\omega_0}{2s}(2\delta+\delta^2)
=\frac{\Delta\omega}{s}\left(1+\frac{\Delta\omega}{2\omega_0}\right).
$$

The correction factor is

$$
1-\frac{1.0}{2\times520}=0.99904 .
$$

The model stress falls from 216.3 to 216.1 MPa. The change is about 0.1 percent of the linear value, or 0.2 MPa, far below the 21.7 MPa reading uncertainty of part (b).

This is the error from expanding the square root, not the full nonlinear error. Terms of second order in strain were left out of $K$ and of Hooke's law, and they could contribute at a similar order. The factor should therefore not be used to refine the answer of part (a).

The numerical output also gives the reverse calculation. At 217 MPa the model line moves by $-1.0041\ \text{cm}^{-1}$. Most of the excess over one wavenumber comes from the small difference between $b_{\text{model}}$ and the given $b$; the rest comes from the square root.

## Part (h): when the conversion fails

**Question.** Replace the phonon parameters by $p=-1.4$ and $q=-1.9$, leaving the other model values unchanged. What happens to the calibration? Then suppose that part of a measured shift is not caused by stress. How does this alter the inferred stress?

**Answer.** The bracket in the slope becomes

$$
-1.9+1.4\times\frac{64}{166}=-1.360 .
$$

Its magnitude is smaller, so more stress is needed for the same shift:

$$
b_{\text{alt}}=\frac{180.65}{520\times(-1.360)}\ \text{GPa per cm}^{-1}
\simeq-255\ \text{MPa per cm}^{-1}.
$$

A downward shift of one wavenumber would then mean 255 MPa, about 18 percent more than the 216 MPa of the first parameter set. In this comparison the choice of parameters matters more than the 10 percent reading uncertainty. The answer of 217 MPa is therefore tied to the stated calibration. If $b$ and $\Delta\omega$ have independent standard uncertainties $u_b$ and $u$, the first-order change $\Delta\omega\,db+b\,d(\Delta\omega)$ gives

$$
u_\sigma^2=(\Delta\omega\,u_b)^2+(b\,u)^2 .
$$

With $u_b=0$ this reduces to $u_\sigma=|b|\,u$, the value in part (b).

For the second question, let heating, charge carriers or another cause add a shift $\Delta\omega_{\text{other}}$. For small, additive contributions,

$$
\Delta\omega=\frac{\sigma}{b}+\Delta\omega_{\text{other}}
\quad\Longrightarrow\quad
\sigma=b\,(\Delta\omega-\Delta\omega_{\text{other}}).
$$

Ignoring the extra shift makes the inferred stress too large by $b\,\Delta\omega_{\text{other}}$. If $\Delta\omega_{\text{other}}=-0.1\ \text{cm}^{-1}$, this error is $+21.7$ MPa: a downward shift unrelated to stress is read as additional tension. Unlike random reading error, it does not average away when the measurement is repeated under the same conditions.

A stressed reference has a similar effect. If the reference carries equal biaxial stress $\sigma_{\text{ref}}$ and obeys the same calibration, the line difference gives $\sigma-\sigma_{\text{ref}}$, not $\sigma$. The film stress is 217 MPa when the reference is stress-free, the other shifts are absent or have been subtracted, and the calibration applies to the crystal orientation and scattering geometry used.

## Computed results

```
Reference line: 520.0 cm^-1
Film line: 519.0 cm^-1
Signed shift: -1.0 cm^-1
Given biaxial calibration: -217 MPa per cm^-1
Stress along each in-plane axis: +217 MPa
Same stress: +0.217 GPa
Sum of the two in-plane stresses: 434 MPa
Single-axis stress for same shift: 434 MPa
Chosen shift uncertainty: 0.1 cm^-1
Resulting stress uncertainty: 21.7 MPa
Model C11, C12, C44: 166, 64, 80 GPa
Model p, q, r: -1.8, -2.3, -0.7 (dimensionless)
Model biaxial modulus: 180.65 GPa
Model in-plane strain at answer: 0.1201 percent
Model normal strain at answer: -0.0926 percent
Model visible shift at answer: -1.0041 cm^-1
Model shift per stress: -4.6229 cm^-1 per GPa
Model biaxial calibration: -216.3 MPa per cm^-1
Biaxial/uniaxial shift ratio: 2.0000 (no unit)
Model linear stress for the shift: 216.31 MPa
Model full stress for the shift: 216.11 MPa
Linearization factor: 0.999038 (no unit)
Alternative p, q: -1.4, -1.9 (dimensionless)
Alternative calibration: -255.4 MPa per cm^-1
```
